# Graph-coloured parallel updates of probabilistic bits: verification in Python

```python
"""Colour-block updates of probabilistic bits, tested by exact enumeration.

Result under test: if no two bits of a block are coupled, updating the block in
parallel with P(m_i=+1) = (1+tanh(I_i/kT))/2 preserves pi(m) = exp(-E(m)/kT)/Z.
E = -sum_{i<j} J_ij m_i m_j - sum_i h_i m_i   energy (eV), m_i = -1 or +1
I_i = sum_j J_ij m_j + h_i                   drive (eV), J symmetric
K[m, m'] is the probability of going from state m to state m'.
TV is the total variation distance, half the sum of absolute differences.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.stats import chi2


def all_states(n):
    return np.array(list(itertools.product([-1, 1], repeat=n)))


def energies(J, h):
    S = all_states(len(h))
    return np.array([-sum(J[i, j] * m[i] * m[j]
                          for i in range(len(h)) for j in range(i))
                     - np.dot(h, m) for m in S])


def boltzmann(J, h, kT):
    E = energies(J, h)
    weight = np.exp(-(E - E.min()) / kT)
    return weight / weight.sum()


def colour_blocks(J):
    colour = {}
    for i in range(len(J)):
        used = {colour[j] for j in range(i) if J[i, j] != 0}
        colour[i] = next(c for c in range(len(J)) if c not in used)
    return [[i for i in colour if colour[i] == c]
            for c in range(max(colour.values()) + 1)]


def logistic(x):
    return 0.5 * (1 + np.tanh(x))


def block_kernel(block, J, h, kT, response=logistic):
    S = all_states(len(h))
    up = response((S @ J + h) / kT)
    chance = np.where(S[None] > 0, up[:, None], 1 - up[:, None])
    same = (S[:, None] == S[None]).astype(float)
    active = np.isin(np.arange(len(h)), block)
    return np.prod(np.where(active, chance, same), axis=2)


def conditional_kernel(block, pi, n):
    """Conditional probabilities found only by summing pi over the block."""
    S = all_states(n)
    rest = [i for i in range(n) if i not in block]
    agree = np.all(S[:, None][:, :, rest] == S[None][:, :, rest], axis=2)
    return agree * pi[None] / (agree @ pi)[:, None]


def stationary(K):
    A = K.T - np.eye(len(K))
    A[-1] = 1
    rhs = np.zeros(len(K))
    rhs[-1] = 1
    return np.linalg.solve(A, rhs)


def tv(p, q):
    return 0.5 * np.abs(p - q).sum()


def parallel_sweep(m, blocks, J, h, kT, rng):
    """Update replicas (rows of m) in place, one colour after another."""
    for block in blocks:
        drive = m @ J[:, block] + h[block]
        r = rng.uniform(-1, 1, drive.shape)
        m[:, block] = np.where(np.tanh(drive / kT) > r, 1, -1)


def histogram(m):
    n = m.shape[1]
    index = (m > 0) @ (2 ** np.arange(n - 1, -1, -1))
    return np.bincount(index, minlength=2 ** n)


def chi_square(counts, p):
    expected = counts.sum() * p
    return np.sum((counts - expected) ** 2 / expected)


# Four-bit ring: round model parameters
T = 300.0
kB = const.k / const.e
kT = kB * T
ring_J = [0.020, -0.015, 0.025, 0.010]
h = np.array([0.005, -0.010, 0.0, 0.008])
J = np.zeros((4, 4))
for i, value in enumerate(ring_J):
    J[i, (i + 1) % 4] = J[(i + 1) % 4, i] = value
S = all_states(4)
E = energies(J, h)
pi = boltzmann(J, h, kT)
blocks = colour_blocks(J)
assert blocks == [[0, 2], [1, 3]]
A, B = blocks

# General claim on the ring, an odd ring and an irregular graph
rng = np.random.default_rng(12345)
J5 = np.zeros((5, 5))
for i in range(5):
    J5[i, (i + 1) % 5] = J5[(i + 1) % 5, i] = rng.normal(0, 0.03)
upper = np.triu(rng.normal(0, 0.03, (6, 6)) * (rng.random((6, 6)) < 0.5), 1)
J6 = upper + upper.T
cases = [(J, h), (J5, rng.normal(0, 0.02, 5)), (J6, rng.normal(0, 0.02, 6))]
worst_residual = 0.0
for Jc, hc in cases:
    n = len(hc)
    p = boltzmann(Jc, hc, kT)
    groups = colour_blocks(Jc)
    assert sorted(sum(groups, [])) == list(range(n))
    assert len(groups) <= 1 + np.count_nonzero(Jc, axis=1).max()
    sweep = np.eye(2 ** n)
    for g in groups:
        assert np.all(Jc[np.ix_(g, g)] == 0)
        K = block_kernel(g, Jc, hc, kT)
        worst_residual = max(worst_residual, np.abs(p @ K - p).max())
        assert np.allclose(K, conditional_kernel(g, p, n), atol=1e-13)
        flow = p[:, None] * K
        assert np.allclose(flow, flow.T, atol=1e-14)
        assert np.allclose(K @ K, K, atol=1e-13)
        serial = np.eye(2 ** n)
        for i in g:
            serial = serial @ block_kernel([i], Jc, hc, kT)
        assert np.allclose(serial, K, atol=1e-13)
        sweep = sweep @ K
    assert sweep.min() > 0
    assert np.allclose(stationary(sweep), p, atol=1e-11)
    # Stationary law when every bit is updated at once
    Sc = all_states(n)
    law = np.exp(Sc @ hc / kT) * np.prod(2 * np.cosh((Sc @ Jc + hc) / kT), axis=1)
    law /= law.sum()
    together = block_kernel(range(n), Jc, hc, kT)
    assert np.allclose(stationary(together), law, atol=1e-11)
    assert tv(law, p) > 1e-3
assert worst_residual < 1e-14
odd_colours = len(colour_blocks(J5))
assert odd_colours == 3

# Ring: convergence, reversibility and the fault of simultaneous updates
KA, KB = block_kernel(A, J, h, kT), block_kernel(B, J, h, kT)
sweep = KA @ KB
flow = pi[:, None] * sweep
irreversible = np.abs(flow - flow.T).max()
assert irreversible > 1e-4
delta = sweep.min(axis=0).sum()
distance = {}
for s in (1, 2, 5, 10):
    power = np.linalg.matrix_power(sweep, s)
    distance[s] = max(tv(row, pi) for row in power)
    assert distance[s] <= (1 - delta) ** s + 1e-12
joint = pi.reshape(2, 2, 2, 2).transpose(0, 2, 1, 3).reshape(4, 4)
pA, pB = joint.sum(1), joint.sum(0)
singular = np.linalg.svd(joint / np.sqrt(np.outer(pA, pB)), compute_uv=False)
lam2 = np.sort(np.abs(np.linalg.eigvals(sweep)))[-2]
assert abs(lam2 - singular[1] ** 2) < 1e-8
sync = stationary(block_kernel(range(4), J, h, kT))
product = np.outer(pA, pB).reshape(2, 2, 2, 2).transpose(0, 2, 1, 3).ravel()
assert np.allclose(sync, product, atol=1e-12)
assert np.allclose(sync @ S, pi @ S, atol=1e-12)
corr, corr_sync = pi @ (S[:, 0] * S[:, 1]), sync @ (S[:, 0] * S[:, 1])
assert abs(corr - corr_sync) > 0.05
pair_fault = np.abs(pi @ block_kernel([0, 1], J, h, kT) - pi).max()
assert pair_fault > 1e-3

# The sampler itself, on independent replicas
replicas, sweeps = 200000, 40
m = -np.ones((replicas, 4), dtype=int)
parallel_sweep(m, blocks, J, h, kT, rng)
p_first = chi2.sf(chi_square(histogram(m), sweep[0]), 15)
for _ in range(sweeps - 1):
    parallel_sweep(m, blocks, J, h, kT, rng)
counts = histogram(m)
chi_pi, chi_sync = chi_square(counts, pi), chi_square(counts, sync)
p_last = chi2.sf(chi_pi, 15)
assert p_first > 1e-3 and p_last > 1e-3
assert chi2.sf(chi_sync, 15) < 1e-12
mean_E = pi @ E
sample_E = counts @ E / replicas
error_E = np.sqrt((pi @ E ** 2 - mean_E ** 2) / replicas)
assert abs(sample_E - mean_E) < 4.5 * error_E

# Device: rough typical values for a low-barrier tunnel junction
diameter, thickness, pitch = 20.0, 1.0, 200.0      # nm
magnetisation = 1.0e6                              # A/m
barrier, attempt = 0.15, 1.0                       # eV, ns
moment = magnetisation * np.pi * diameter ** 2 / 4 * thickness * 1e-27
max_drive = np.abs(S @ J + h).max()
max_field = max_drive * const.e / moment * 1e3
switch_field = 2 * barrier * const.e / moment * 1e3
assert max_field < switch_field
D = barrier / kT
lifetime = attempt * np.exp(D)

# Continuous magnet angle: x is the cosine to the easy axis, read by its sign
x, w = np.polynomial.legendre.leggauss(80)
x, w = (x + 1) / 2, w / 2


def magnet_response(b):
    b = np.asarray(b)[..., None]
    plus = np.sum(w * np.exp(D * x ** 2 + b * x), axis=-1)
    minus = np.sum(w * np.exp(D * x ** 2 - b * x), axis=-1)
    return plus / (plus + minus)


slope = np.sum(w * x * np.exp(D * x ** 2)) / np.sum(w * np.exp(D * x ** 2))
step = 1e-4
numeric_slope = (magnet_response(step) - magnet_response(-step)) / step
assert abs(numeric_slope - slope) < 1e-6


def device_error(response):
    K = block_kernel(A, J, h, kT, response) @ block_kernel(B, J, h, kT, response)
    return tv(stationary(K), pi)


tv_angle = device_error(magnet_response)
tv_gain = device_error(lambda b: magnet_response(b / slope))
assert tv_gain < tv_angle
spread = 0.05
gains = 1 + spread * np.array([1, -1, -1, 1])
tv_spread = device_error(lambda b: logistic(gains * b))
warming = 10.0
tv_warm = tv(boltzmann(J, h, kB * (T + warming)), pi)

# Stray fields between free layers only (reference layers are left out):
# perpendicular point dipoles at the corners of a square
corner = pitch * 1e-9 * np.array([[0, 0], [1, 0], [1, 1], [0, 1]])
J_stray = J.copy()
for i, j in itertools.permutations(range(4), 2):
    r = np.linalg.norm(corner[i] - corner[j])
    J_stray[i, j] -= const.mu_0 * moment ** 2 / (4 * np.pi * r ** 3) / const.e
same_colour_stray = -J_stray[0, 2]
tv_stray = tv(boltzmann(J_stray, h, kT), pi)

# Finite window: magnets always run; only one colour's registers latch at its end
pairs = all_states(2)


def escape_rates(b):
    """Rates (1/ns) out of the -1 and +1 wells, from their barrier heights."""
    return (np.exp(-D * (1 - b / (2 * D)) ** 2) / attempt,
            np.exp(-D * (1 + b / (2 * D)) ** 2) / attempt)


def relaxation(target, source, window):
    """Indices: old magnet pair, register pair of other colour, new magnet pair."""
    b = (pairs @ J[np.ix_(source, target)] + h[target]) / kT
    memory = np.exp(-window * sum(escape_rates(b)))[None, :, None, :]
    up = logistic(b)
    equilibrium = np.where(pairs[None] > 0, up[:, None], 1 - up[:, None])
    same = (pairs[:, None] == pairs[None])[:, None]
    G = np.prod((1 - memory) * equilibrium[None] + memory * same, axis=3)
    return G, b


G, b = relaxation(A, B, 200.0)
for f in range(4):
    generators = []
    for drive in b[f]:
        out_down, out_up = escape_rates(drive)
        generators.append(np.array([[-out_down, out_down], [out_up, -out_up]]))
    L = np.kron(generators[0], np.eye(2)) + np.kron(np.eye(2), generators[1])
    assert np.allclose(G[:, f], expm(200.0 * L), atol=1e-11)


def window_error(window):
    GA, GB = relaxation(A, B, window)[0], relaxation(B, A, window)[0]
    after_A = np.full((4, 4, 4), 1 / 64)           # registers A, B; magnets B
    for _ in range(int(20000 / window) + 50):
        after_B = np.einsum('abs,sac,abt->act', after_A, GB, GA)
        after_A = np.einsum('abs,sbc,bat->cbt', after_B, GA, GB)
    return max(tv(after_A.sum(2), joint), tv(after_B.sum(2), joint))


window_tv = {t: window_error(t) for t in (2.0, 200.0, 1000.0, 5000.0)}
assert window_tv[5000.0] < 1e-9
assert window_tv[1000.0] < window_tv[200.0]
assert window_tv[2.0] < window_tv[200.0]

# Printed numbers
print(f"T = {T:.0f} K, kT = {kT:.6f} eV")
print("J01, J12, J23, J30 (eV):", *[f"{v:.3f}" for v in ring_J])
print("h0, h1, h2, h3 (eV):", *[f"{v:.3f}" for v in h])
print(f"colour blocks: {blocks}; five-bit ring colours: {odd_colours}")
print("state m0..m3 | E (eV) | pi | sampled | all-at-once law")
for k in range(16):
    label = ''.join('+' if v > 0 else '-' for v in S[k])
    print(f"{label} {E[k]:+.3f} {pi[k]:.5f} {counts[k]/replicas:.5f} {sync[k]:.5f}")
drive = S[-1] @ J + h
print(f"from ++++: I0 = {drive[0]:.3f} eV, I2 = {drive[2]:.3f} eV")
print(f"  P(m0=+1) = {logistic(drive[0]/kT):.5f}, P(m2=+1) = {logistic(drive[2]/kT):.5f}")
print(f"largest |pi K - pi|, colour blocks, 3 graphs: {worst_residual:.1e}")
print(f"largest |pi K - pi|, coupled pair 0,1: {pair_fault:.5f}")
print(f"sweep: largest detailed-balance violation {irreversible:.5f}")
print(f"sweep: delta = {delta:.5f}, second eigenvalue = {lam2:.5f}")
for s in distance:
    print(f"sweeps {s}: worst TV {distance[s]:.3e}, bound {(1-delta)**s:.3e}")
print("magnetisations (both laws):", *[f"{v:.5f}" for v in pi @ S])
print(f"<m0 m1>: Boltzmann {corr:.5f}, all-at-once {corr_sync:.5f}")
print(f"TV all-at-once to Boltzmann: {tv(sync, pi):.5f}")
print(f"replicas {replicas}, sweeps {sweeps}")
print(f"chi-square (15 dof): {chi_pi:.2f}, p = {p_last:.3f}; first sweep p = {p_first:.3f}")
print(f"chi-square against all-at-once law: {chi_sync:.0f}")
print(f"mean energy: {mean_E:.6f} eV = {mean_E*const.e/const.value('Hartree energy'):.6e} hartree")
print(f"sampled mean energy: {sample_E:.6f} eV, standard error {error_E:.6f} eV")
print(f"free layer: diameter {diameter:.0f} nm, thickness {thickness:.0f} nm, pitch {pitch:.0f} nm")
print(f"magnetisation {magnetisation:.1e} A/m, moment {moment:.3e} A m2")
print(f"barrier {barrier:.2f} eV = {D:.3f} kT; attempt {attempt:.0f} ns, lifetime {lifetime:.1f} ns")
print(f"largest drive {max_drive:.3f} eV: {max_field:.2f} mT; well lost at {switch_field:.1f} mT")
print(f"continuous angle: slope {slope:.4f}, TV {tv_angle:.5f}; gain-corrected TV {tv_gain:.5f}")
print(f"moment mismatch +/-{100*spread:.0f} %: TV {tv_spread:.5f}")
print(f"warming by {warming:.0f} K: TV {tv_warm:.5f}")
print(f"same-colour stray coupling {same_colour_stray:.2e} eV; TV from free-layer stray fields only {tv_stray:.2e}")
for t in window_tv:
    print(f"update window {t:.0f} ns: TV {window_tv[t]:.2e}")
print("OK")
```

It prints:

```
T = 300 K, kT = 0.025852 eV
J01, J12, J23, J30 (eV): 0.020 -0.015 0.025 0.010
h0, h1, h2, h3 (eV): 0.005 -0.010 0.000 0.008
colour blocks: [[0, 2], [1, 3]]; five-bit ring colours: 3
state m0..m3 | E (eV) | pi | sampled | all-at-once law
---- -0.037 0.10194 0.10058 0.02565
---+ +0.017 0.01262 0.01269 0.07360
--+- -0.017 0.04703 0.04711 0.05724
--++ -0.063 0.27868 0.28025 0.16422
-+-- -0.007 0.03194 0.03234 0.02105
-+-+ +0.047 0.00396 0.00398 0.03015
-++- +0.073 0.00145 0.00126 0.04698
-+++ +0.027 0.00857 0.00846 0.06728
+--- +0.013 0.01474 0.01452 0.03147
+--+ +0.027 0.00857 0.00864 0.09028
+-+- +0.033 0.00680 0.00679 0.05614
+-++ -0.053 0.18928 0.18839 0.16106
++-- -0.037 0.10194 0.10249 0.02583
++-+ -0.023 0.05931 0.05887 0.03699
+++- +0.043 0.00462 0.00466 0.04608
++++ -0.043 0.12856 0.12896 0.06599
from ++++: I0 = 0.035 eV, I2 = 0.010 eV
  P(m0=+1) = 0.93748, P(m2=+1) = 0.68431
largest |pi K - pi|, colour blocks, 3 graphs: 1.1e-16
largest |pi K - pi|, coupled pair 0,1: 0.04524
sweep: largest detailed-balance violation 0.03754
sweep: delta = 0.08060, second eigenvalue = 0.52608
sweeps 1: worst TV 6.217e-01, bound 9.194e-01
sweeps 2: worst TV 3.272e-01, bound 8.453e-01
sweeps 5: worst TV 4.837e-02, bound 6.569e-01
sweeps 10: worst TV 1.961e-03, bound 4.316e-01
magnetisations (both laws): 0.02764 -0.31931 0.32998 0.37913
<m0 m1>: Boltzmann 0.46938, all-at-once -0.00882
TV all-at-once to Boltzmann: 0.39086
replicas 200000, sweeps 40
chi-square (15 dof): 14.80, p = 0.466; first sweep p = 0.863
chi-square against all-at-once law: 189304
mean energy: -0.041464 eV = -1.523774e-03 hartree
sampled mean energy: -0.041511 eV, standard error 0.000052 eV
free layer: diameter 20 nm, thickness 1 nm, pitch 200 nm
magnetisation 1.0e+06 A/m, moment 3.142e-19 A m2
barrier 0.15 eV = 5.802 kT; attempt 1 ns, lifetime 331.0 ns
largest drive 0.045 eV: 22.95 mT; well lost at 153.0 mT
continuous angle: slope 0.8837, TV 0.04029; gain-corrected TV 0.00114
moment mismatch +/-5 %: TV 0.01093
warming by 10 K: TV 0.01059
same-colour stray coupling 2.72e-06 eV; TV from free-layer stray fields only 2.70e-04
update window 2 ns: TV 3.27e-03
update window 200 ns: TV 3.49e-02
update window 1000 ns: TV 1.92e-04
update window 5000 ns: TV 3.20e-15
OK
```
